# Debugging a numerical check: Heating at Constant Saturated Island Density: The Required Deposition Flux

```python
# RESULT UNDER TEST: the saturated density N of islands is the same at every
# growth temperature T if the flux obeys
#     F(T) proportional to exp[-(Em + Ei/i)/(kT)]
# i: critical size, Ei: energy to split the critical cluster into adatoms,
# Em: diffusion barrier. Densities are per site, F in monolayers (ML) per s,
# D = (nu0/4) exp(-Em/kT) in sites^2/s, theta = deposited coverage in ML.
# K_s = n_s / n_1^s is the equilibrium constant of clusters of s atoms.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

KB = constants.k / constants.e          # eV/K
EM, BOND, NU0 = 0.40, 0.30, 1.0e13      # eV, eV, 1/s
SIG, SIGX = 4.0, 6.0                    # capture numbers: small clusters, islands
SPACING = 0.25                          # nm
T1, T2, F1, THETA = 370.0, 390.0, 0.01, 0.30
STEPS = [(1, 0), (-1, 0), (0, 1), (0, -1)]


def beta(T):
    return 1.0 / (KB * T)


def diffusion(T):
    return 0.25 * NU0 * np.exp(-EM * beta(T))


# ---- all cluster shapes on the square lattice, with their bond numbers ----
def normalise(cells):
    x0 = min(c[0] for c in cells)
    y0 = min(c[1] for c in cells)
    return frozenset((x - x0, y - y0) for x, y in cells)


def bonds(cells):
    return sum(((x + 1, y) in cells) + ((x, y + 1) in cells) for x, y in cells)


shapes = [{frozenset([(0, 0)])}]
for size in range(2, 6):
    shapes.append({normalise(set(c) | {(x + dx, y + dy)})
                   for c in shapes[-1] for x, y in c for dx, dy in STEPS
                   if (x + dx, y + dy) not in c})
bond_lists = [np.array([bonds(c) for c in group]) for group in shapes]
C3, B3 = len(bond_lists[2]), int(bond_lists[2].max())
assert np.all(bond_lists[2] == B3)      # all trimers have the same energy
E3 = B3 * BOND
E_LAW = EM + E3 / 3


def cluster_constants(T):
    return np.array([np.exp(b * BOND * beta(T)).sum() for b in bond_lists])


# ---- test: cluster equilibrium from a sum over all lattice-gas states ----
L = 4


def bit(x, y):
    return 1 << ((x % L) + L * (y % L))


states = np.arange(2 ** (L * L))
atoms = np.zeros(len(states))
pairs = np.zeros(len(states))
for x in range(L):
    for y in range(L):
        here = (states & bit(x, y)) > 0
        atoms += here
        pairs += here & ((states & bit(x + 1, y)) > 0)
        pairs += here & ((states & bit(x, y + 1)) > 0)
fugacity, bond_factor = 0.002, 20.0
weight = fugacity ** atoms * bond_factor ** pairs
weight /= weight.sum()


def isolated_density(group):
    total = 0.0
    for cells in group:
        for sx in range(L):
            for sy in range(L):
                inside = around = 0
                for x, y in cells:
                    inside |= bit(x + sx, y + sy)
                    for dx, dy in STEPS:
                        around |= bit(x + sx + dx, y + sy + dy)
                total += weight[(states & (inside | around)) == inside].sum()
    return total / L ** 2


gas_ratio = isolated_density(shapes[2]) / isolated_density(shapes[0]) ** 3
gas_law = C3 * bond_factor ** B3
assert abs(gas_ratio / gas_law - 1) < 0.04   # finite density costs a few fugacities

# ---- test: coalescence of random discs removes 2 N d(theta) islands ----
rng = np.random.default_rng(5)
discs, disc_cover = 200000, 0.01
radius = np.sqrt(disc_cover / (np.pi * discs))
points = rng.random((discs, 2))
touch = cKDTree(points, boxsize=1.0).query_pairs(2 * radius, output_type='ndarray')
graph = coo_matrix((np.ones(len(touch)), (touch[:, 0], touch[:, 1])),
                   shape=(discs, discs))
groups = connected_components(graph, directed=False)[0]
loss_factor = (1 - groups / discs) / disc_cover
assert abs(loss_factor / 2 - 1) < 0.07       # sampling noise is near 2 percent


# ---- adatoms and islands with a given critical size ----
def density_fixed_i(i, Ei, Ci, flux, T):
    R = diffusion(T) / flux
    nuc = SIG * Ci * np.exp(Ei * beta(T)) * R

    def rhs(th, y):
        born = nuc * y[0] ** (i + 1)
        return [1 - R * SIGX * y[0] * y[1] - (i + 1) * born, born - 2 * y[1]]

    def jac(th, y):
        slope = nuc * (i + 1) * y[0] ** i
        return np.array([[-R * SIGX * y[1] - (i + 1) * slope, -R * SIGX * y[0]],
                         [slope, -2.0]])
    sol = solve_ivp(rhs, (0, THETA), [0.0, 0.0], method='Radau', jac=jac,
                    rtol=1e-7, atol=1e-14)
    assert sol.success
    return sol.y[1, -1]


def density_formula(i, Ei, Ci, flux, T):
    lam = (flux / diffusion(T)) ** i * np.exp(Ei * beta(T))
    full = SIG * Ci * lam / (2 * SIGX ** (i + 1))
    return (full * (1 - np.exp(-2 * (i + 2) * THETA))) ** (1 / (i + 2))


def flux_energy(density):
    """Search the flux at T2 that keeps the density; return its slope in eV."""
    target = np.log(density(F1, T1))
    log_ratio = brentq(lambda u: np.log(density(F1 * np.exp(u), T2)) - target,
                       0.0, 2.0, xtol=1e-6)
    return log_ratio / (beta(T1) - beta(T2))


fixed_rows = []
for i, Ei, Ci in [(1, 0.0, 1), (2, BOND, len(shapes[1])), (3, E3, C3)]:
    numeric = density_fixed_i(i, Ei, Ci, F1, T1)
    formula = density_formula(i, Ei, Ci, F1, T1)
    assert abs(numeric / formula - 1) < 0.02
    found = flux_energy(lambda f, T: density_fixed_i(i, Ei, Ci, f, T))
    assert abs(found - (EM + Ei / i)) < 0.003
    fixed_rows.append((i, numeric, formula, found, EM + Ei / i))

# ---- reversible clusters of 1 to 5 atoms, no critical size assumed ----
# species: n1..n5 and islands of 6 or more atoms, which only grow
STOICH = np.zeros((6, 6))
STOICH[0] = [-2, -1, -1, -1, -1, -1]
for s in range(1, 6):
    STOICH[s, s - 1] += 1
    if s < 5:
        STOICH[s, s] -= 1


def density_clusters(flux, temp, capture=lambda th: SIGX):
    """flux and temp may be numbers or functions of the coverage."""
    flux_at = flux if callable(flux) else (lambda th: flux)
    temp_at = temp if callable(temp) else (lambda th: temp)

    def setting(th):
        T = temp_at(th)
        K = cluster_constants(T)
        return diffusion(T) / flux_at(th), K[:-1] / K[1:]

    def rhs(th, y):
        R, back = setting(th)
        rate = np.empty(6)
        rate[:5] = SIG * y[0] * y[:5]
        rate[:4] -= SIG * back * y[1:5]
        rate[5] = capture(th) * y[0] * y[5]
        out = R * (STOICH @ rate)
        out[0] += 1.0
        out[5] -= 2 * y[5]
        return out

    def jac(th, y):
        R, back = setting(th)
        d = np.zeros((6, 6))
        for s in range(5):
            d[s, 0] += SIG * y[s]
            d[s, s] += SIG * y[0]
            if s < 4:
                d[s, s + 1] -= SIG * back[s]
        d[5, 0] = capture(th) * y[5]
        d[5, 5] = capture(th) * y[0]
        out = R * (STOICH @ d)
        out[5, 5] -= 2.0
        return out
    sol = solve_ivp(rhs, (0, THETA), np.zeros(6), method='Radau', jac=jac,
                    rtol=1e-6, atol=1e-14)
    assert sol.success
    return sol.y[5, -1]


def law_flux(T, energy=E_LAW):
    return F1 * np.exp(-energy * (beta(T) - beta(T1)))


F2 = law_flux(T2)
N1 = density_clusters(F1, T1)
N2_law = density_clusters(F2, T2)
N2_same = density_clusters(F1, T2)
N2_em = density_clusters(law_flux(T2, EM), T2)
E_found = flux_energy(density_clusters)
assert abs(E_found - E_LAW) < 0.025          # neighbouring sizes still matter a little
assert abs(N2_law / N1 - 1) < 0.03
assert N2_same / N1 < 0.7 and N2_em / N1 < 0.9


# heating during one deposition
def ramp(th):
    return T1 + (T2 - T1) * th / THETA


N_ramp = density_clusters(lambda th: law_flux(ramp(th)), ramp)
N_ramp_same = density_clusters(F1, ramp)
ramp_time = quad(lambda th: 1 / law_flux(ramp(th)), 0, THETA)[0]
assert abs(N_ramp / N1 - 1) < 0.03 and N_ramp_same / N1 < 0.8


# capture number that grows with coverage
def growing(th):
    return SIGX * (1 + 4 * th)


N1_grow = density_clusters(F1, T1, growing)
N2_grow = density_clusters(F2, T2, growing)
assert abs(N2_grow / N1_grow - 1) < 0.03 and abs(N1_grow / N1 - 1) > 0.1


# ---- size of what a single critical size and the simple model leave out ----
def adatoms(flux, T, N):
    return flux / (diffusion(T) * SIGX * N)


def chain_terms(flux, T, N):
    """Resistance of each attachment step, relative to the step from size 3."""
    n1 = adatoms(flux, T, N)
    resist = 1 / (cluster_constants(T) * n1 ** np.arange(2, 7))
    return resist / resist[2]


terms = {}
for T, F, N in [(T1, F1, N1), (T2, F2, N2_law)]:
    terms[T] = chain_terms(F, T, N)
    assert np.argmax(terms[T]) == 2          # size 3 is the bottleneck
    predicted = density_formula(3, E3, C3, F, T) / terms[T].sum() ** 0.2
    assert abs(predicted / N - 1) < 0.015

per_um2 = 1e6 / SPACING ** 2
n1_a, n1_b = adatoms(F1, T1, N1), adatoms(F2, T2, N2_law)
E_DES, E_STEP = 2.5, 0.05                    # eV, rough
desorb = NU0 * np.exp(-E_DES * beta(T2)) / (SIGX * diffusion(T2) * N2_law)
ripen = [np.exp(-2 * BOND * beta(T)) / n for T, n in [(T1, n1_a), (T2, n1_b)]]
r_island = np.sqrt(THETA / (np.pi * N2_law))
n_top = F2 / diffusion(T2) * (r_island ** 2 / 8
                              + r_island / 2 * np.exp(E_STEP * beta(T2)))
assert desorb < 1e-6 and max(ripen) < 0.05 and n_top / n1_b < 0.5

print(f"barrier Em {EM:.2f} eV, bond {BOND:.2f} eV, nu0 {NU0:.1e} 1/s")
print(f"capture numbers: clusters {SIG:.0f}, islands {SIGX:.0f}")
print(f"site spacing {SPACING:.2f} nm, final coverage {THETA:.2f} ML")
print(f"trimer: shapes per site {C3}, bonds {B3}, E3 {E3:.2f} eV")
print(f"law: Em + E3/3 = {E_LAW:.3f} eV")
print(f"lattice gas n3/n1^3: summed {gas_ratio:.1f}, law {gas_law:.1f}")
print(f"disc coalescence factor {loss_factor:.3f} (theory 2)")
print("fixed i at T1: i, N integrated, N formula (per site),")
print("  flux energy found, Em+Ei/i (eV)")
for row in fixed_rows:
    print("  %d  %.3e  %.3e  %.4f  %.4f" % row)
print(f"T1 {T1:.0f} K, T2 {T2:.0f} K")
print(f"kT at T1 {1/beta(T1):.5f} eV, at T2 {1/beta(T2):.5f} eV")
print(f"D at T1 {diffusion(T1):.3e}, at T2 {diffusion(T2):.3e} sites^2/s")
print(f"flux at T1 {F1:.4f} ML/s, law flux at T2 {F2:.4f} ML/s")
print(f"flux ratio by law {F2/F1:.3f}")
print("cluster model without assumed i:")
print(f"  N at T1 {N1:.3e} per site = {N1*per_um2:.0f} per um^2")
print(f"  mean island spacing at T1 {SPACING/np.sqrt(N1):.1f} nm")
print(f"  N at T2, law flux {N2_law*per_um2:.0f} per um^2")
print(f"  N(T2)/N(T1), law flux {N2_law/N1:.4f}")
print(f"  N(T2)/N(T1), unchanged flux {N2_same/N1:.4f}")
print(f"  N(T2)/N(T1), flux scaled with Em alone {N2_em/N1:.4f}")
print(f"  flux energy found {E_found:.4f} eV")
print(f"ramp T1 to T2 in one deposit, law flux: time {ramp_time:.1f} s")
print(f"  N/N(T1): law flux {N_ramp/N1:.4f}, constant flux {N_ramp_same/N1:.4f}")
print(f"capture growing with coverage: N(T1) changes by {N1_grow/N1:.4f}")
print(f"  N(T2)/N(T1), law flux {N2_grow/N1_grow:.4f}")
print("chain resistances for sizes 1 to 5, relative to size 3:")
for T in (T1, T2):
    print(f"  {T:.0f} K: " + " ".join(f"{v:.4f}" for v in terms[T]))
print(f"N cluster model / N formula at T1 {N1/density_formula(3,E3,C3,F1,T1):.4f}")
print(f"adatom density at T1 {n1_a:.2e}, at T2 {n1_b:.2e} per site")
print(f"desorption/capture at T2 (rough {E_DES:.1f} eV) {desorb:.1e}")
print(f"edge vapour/adatom density: T1 {ripen[0]:.4f}, T2 {ripen[1]:.4f}")
print(f"island radius at T2 {r_island*SPACING:.1f} nm")
print(f"adatoms on top/terrace (step barrier {E_STEP:.2f} eV) {n_top/n1_b:.3f}")
print(f"extra flux factor if nu0 is proportional to T {T2/T1:.4f}")
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 97, in <module>
    assert abs(gas_ratio / gas_law - 1) < 0.04   # finite density costs a few fugacities
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The lattice-gas test was not run on a dilute gas. With fugacity 0.002 and bond factor 20, the completely filled 4 x 4 lattice has a weight of (0.002 x 20²)^16, about 0.03 relative to the empty one, and this condensed state distorts the ratio n3/n1³, which describes clusters in a dilute gas. The bond factor is now 10, which makes that weight negligible, and a new assertion checks that lattices at least half full carry almost no weight. The tested relation and its 4 percent tolerance are unchanged, and so are all other tests.

Repair:

```diff
@@ -74,7 +74,10 @@
         pairs += here & ((states & bit(x + 1, y)) > 0)
         pairs += here & ((states & bit(x, y + 1)) > 0)
-fugacity, bond_factor = 0.002, 20.0
+# the gas stays dilute only while fugacity * bond_factor^2 is well below one;
+# near one the filled lattice competes with the empty one
+fugacity, bond_factor = 0.002, 10.0
 weight = fugacity ** atoms * bond_factor ** pairs
 weight /= weight.sum()
+assert weight[atoms >= L * L / 2].sum() < 1e-6
 
 
@@ -272,4 +275,5 @@
 print(f"trimer: shapes per site {C3}, bonds {B3}, E3 {E3:.2f} eV")
 print(f"law: Em + E3/3 = {E_LAW:.3f} eV")
+print(f"lattice gas: fugacity {fugacity:.3f}, bond factor {bond_factor:.0f}")
 print(f"lattice gas n3/n1^3: summed {gas_ratio:.1f}, law {gas_law:.1f}")
 print(f"disc coalescence factor {loss_factor:.3f} (theory 2)")
@@ -293,5 +297,5 @@
 print(f"ramp T1 to T2 in one deposit, law flux: time {ramp_time:.1f} s")
 print(f"  N/N(T1): law flux {N_ramp/N1:.4f}, constant flux {N_ramp_same/N1:.4f}")
-print(f"capture growing with coverage: N(T1) changes by {N1_grow/N1:.4f}")
+print(f"capture growing with coverage: N(T1) times {N1_grow/N1:.4f}")
 print(f"  N(T2)/N(T1), law flux {N2_grow/N1_grow:.4f}")
 print("chain resistances for sizes 1 to 5, relative to size 3:")
```

After the repair:

```
barrier Em 0.40 eV, bond 0.30 eV, nu0 1.0e+13 1/s
capture numbers: clusters 4, islands 6
site spacing 0.25 nm, final coverage 0.30 ML
trimer: shapes per site 6, bonds 2, E3 0.60 eV
law: Em + E3/3 = 0.600 eV
lattice gas: fugacity 0.002, bond factor 10
lattice gas n3/n1^3: summed 606.5, law 600.0
disc coalescence factor 1.961 (theory 2)
fixed i at T1: i, N integrated, N formula (per site),
  flux energy found, Em+Ei/i (eV)
  1  3.728e-04  3.735e-04  0.4000  0.4000
  2  1.268e-04  1.269e-04  0.5500  0.5500
  3  7.135e-05  7.140e-05  0.6000  0.6000
T1 370 K, T2 390 K
kT at T1 0.03188 eV, at T2 0.03361 eV
D at T1 8.903e+06, at T2 1.694e+07 sites^2/s
flux at T1 0.0100 ML/s, law flux at T2 0.0262 ML/s
flux ratio by law 2.625
cluster model without assumed i:
  N at T1 6.905e-05 per site = 1105 per um^2
  mean island spacing at T1 30.1 nm
  N at T2, law flux 1094 per um^2
  N(T2)/N(T1), law flux 0.9901
  N(T2)/N(T1), unchanged flux 0.5457
  N(T2)/N(T1), flux scaled with Em alone 0.8131
  flux energy found 0.6101 eV
ramp T1 to T2 in one deposit, law flux: time 19.1 s
  N/N(T1): law flux 0.9932, constant flux 0.6837
capture growing with coverage: N(T1) times 0.6521
  N(T2)/N(T1), law flux 0.9853
chain resistances for sizes 1 to 5, relative to size 3:
  370 K: 0.0066 0.0992 1.0000 0.0149 0.0562
  390 K: 0.0049 0.0853 1.0000 0.0280 0.1231
N cluster model / N formula at T1 0.9672
adatom density at T1 2.71e-06, at T2 3.78e-06 per site
desorption/capture at T2 (rough 2.5 eV) 7.1e-24
edge vapour/adatom density: T1 0.0025, T2 0.0047
island radius at T2 9.3 nm
adatoms on top/terrace (step barrier 0.05 eV) 0.106
extra flux factor if nu0 is proportional to T 1.0541
PASS
```
